# Depletion width of a doped organic film with partly ionized dopants: a numerical check

```python
# Result under test: a uniformly doped semiconductor with potential drop V has
# depletion width W = sqrt(2 eps V / (e N)), eps = eps_r * eps_0.
# N: density of charged acceptors in the depleted layer; phi: potential, zero in
# the bulk and V at the contact x = 0; h(phi): net negative charge over e*N.
# Equivalent width: total charge per area divided by e*N.
# Quantities are in SI inside the program, except the position s (in nm) in the
# image-force search; energies are divided by e (volts).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

e, kB, eps0 = const.e, const.k, const.epsilon_0
eps_r, N, V, T = 3.5, 1e23, 0.5, 300.0
eps = eps_r * eps0
vt = kB * T / e


def depletion_width(density, drop):
    return np.sqrt(2 * eps * drop / (e * density))


def solve_poisson(charge, density, drop, length=400e-9, points=4001):
    """Finite differences and Newton steps for phi'' = (e N / eps) h(phi)."""
    x = np.linspace(0, length, points)
    dx = x[1] - x[0]
    k = e * density / eps * dx**2
    phi = drop * np.clip(1 - x / depletion_width(density, drop), 0, None)**2
    phi[0], phi[-1] = drop, 0.0
    change = np.inf
    for iteration in range(80):
        h, slope = charge(phi[1:-1])
        residual = phi[:-2] - 2 * phi[1:-1] + phi[2:] - k * h
        bands = np.ones((3, points - 2))
        bands[1] = -2 - k * slope
        step = solve_banded((1, 1), bands, -residual)
        damping = 1.0 if iteration < 25 else 0.5
        new = np.clip(phi[1:-1] + damping * step, 0, drop)
        change = np.max(np.abs(new - phi[1:-1]))
        phi[1:-1] = new
        if change < 1e-9:
            break
    assert change < 1e-9, "Poisson solver did not converge"
    h = charge(phi)[0]
    width = dx * (h.sum() - 0.5 * (h[0] + h[-1]))
    return x, phi, width


def boltzmann_charge(thermal):
    def charge(phi):
        u = np.exp(-phi / thermal)
        return 1 - u, u / thermal
    return charge


W = depletion_width(N, V)
field = 2 * V / W
assert abs(W - 44e-9) < 0.5e-9

# Potential drop added up from thin charge sheets at their depths
edges = np.linspace(0, W, 1001)
depths = 0.5 * (edges[1:] + edges[:-1])
sheet_sum = np.sum(e * N * np.diff(edges) * depths / eps)
assert abs(sheet_sum - V) < 1e-6

# Cold limit: the full equation, with no assumed edge, must approach W.
# Remaining deviation is about half of thermal voltage over V.
cold = kB * 30.0 / e
for density, drop in [(N, V), (4 * N, V), (N, 2 * V)]:
    x, phi, width = solve_poisson(boltzmann_charge(cold), density, drop)
    assert abs(width / depletion_width(density, drop) - 1) < 0.004
    if density == N and drop == V:
        cold_width = width
        phi_half = np.interp(W / 2, x, phi)
        cold_field = (phi[0] - phi[1]) / (x[1] - x[0])
assert abs(phi_half - V / 4) < 0.003
assert abs(cold_field / field - 1) < 0.01

# Room temperature, Boltzmann holes
_, _, width_boltz = solve_poisson(boltzmann_charge(vt), N, V)
formula_boltz = W * np.sqrt(1 - vt / V * (1 - np.exp(-V / vt)))
assert abs(width_boltz / formula_boltz - 1) < 3e-4

# Room temperature, holes in a Gaussian density of states
sigma, sites = 0.1, 1e27
energy = np.linspace(-8 * sigma, 8 * sigma, 321)
weight = np.exp(-energy**2 / (2 * sigma**2))
weight /= weight.sum()
mu = brentq(lambda m: np.log(sites / N * (weight @ expit((m - energy) / vt))),
            -1.5, 0.0, xtol=1e-14)


def gaussian_charge(phi):
    f = expit((mu - phi[:, None] - energy[None, :]) / vt)
    return 1 - sites / N * (f @ weight), sites / N * ((f * (1 - f)) @ weight) / vt


_, _, width_gauss = solve_poisson(gaussian_charge, N, V)
mean_h = quad(lambda p: gaussian_charge(np.array([p]))[0][0], 0, V)[0] / V
assert abs(width_gauss / (W * np.sqrt(mean_h)) - 1) < 3e-4

# Acceptors on one level, only a fraction a of them ionized in the bulk
a = 0.1
b = (1 - a) / a


def partial_charge(phi):
    u = np.exp(-phi / vt)
    ionized = 1 / (1 + b * u)
    return ionized - a * u, (ionized * (1 - ionized) + a * u) / vt


_, _, width_partial = solve_poisson(partial_charge, N, V)
ratio2 = vt / V * (np.log((np.exp(V / vt) + b) / (1 + b))
                   - a * (1 - np.exp(-V / vt)))
assert abs(width_partial / (W * np.sqrt(ratio2)) - 1) < 3e-4
naive_partial = depletion_width(a * N, V)
ionized_contact = 1 / (1 + b * np.exp(-V / vt))

# Random dopant positions: spread of the number in a cube of edge W
spacing = N**(-1 / 3)
count = N * W**3
spread = 1 / np.sqrt(count)
rng = np.random.default_rng(1)
side = 20
cells = (rng.random((int(count * side**3), 3)) * side).astype(int)
label = (cells[:, 0] * side + cells[:, 1]) * side + cells[:, 2]
counts = np.bincount(label, minlength=side**3)
sampled_spread = counts.std() / counts.mean()
assert abs(sampled_spread / spread - 1) < 0.05
narrow = depletion_width(N * (1 + spread), V)
wide = depletion_width(N * (1 - spread), V)

# Image-force lowering: constant-field formula against the parabolic profile
lowering = np.sqrt(e * field / (4 * np.pi * eps))
top = minimize_scalar(
    lambda s: -(V * (1 - s * 1e-9 / W)**2 - e / (16 * np.pi * eps * s * 1e-9)),
    bounds=(0.3, 15), method="bounded")
lowering_profile = V + top.fun
assert abs(lowering_profile / lowering - 1) < 0.03

# Direct tunnelling through the parabolic barrier, free-electron mass
wkb_formula = W * np.sqrt(2 * const.m_e * e * V) / const.hbar
wkb = W * quad(lambda s: 2 * np.sqrt(2 * const.m_e * e * V * (1 - s)**2)
               / const.hbar * 1e-9, 0, 1)[0] * 1e9
assert abs(wkb / wkb_formula - 1) < 1e-6

breakdown = 1e8  # rough order for organic films, V/m
hop = 1e-9

print(f"Input: charged dopant density = {N*1e-6:.1e} cm^-3 = {N:.1e} m^-3")
print(f"Input: relative permittivity = {eps_r:.1f}, potential drop = {V:.2f} V")
print(f"Input: temperature = {T:.0f} K, kT/e = {vt*1e3:.2f} mV")
print(f"Vacuum permittivity = {eps0:.4e} F/m")
print(f"Elementary charge = {e:.4e} C")
print(f"Permittivity eps = {eps:.4e} F/m")
print(f"Numerator 2 eps V = {2*eps*V:.4e} C/m")
print(f"Charge density e N = {e*N:.4e} C/m^3")
print(f"W squared = {W**2:.4e} m^2")
print(f"Depletion width W = {W:.4e} m = {W*1e9:.2f} nm")
print(f"Contact field 2V/W = {field:.3e} V/m = {field*1e-8:.3f} MV/cm")
print(f"Potential drop summed from charge sheets = {sheet_sum:.6f} V")
print(f"Width for 4 times the doping = {depletion_width(4*N, V)*1e9:.2f} nm")
print(f"Width for twice the drop = {depletion_width(N, 2*V)*1e9:.2f} nm")
print(f"Full Poisson, 30 K: equivalent width = {cold_width*1e9:.2f} nm")
print(f"Full Poisson, 30 K: potential at W/2 = {phi_half:.4f} V")
print(f"V/4 = {V/4:.4f} V")
print(f"Full Poisson, 300 K, Boltzmann holes: equivalent width = {width_boltz*1e9:.2f} nm")
print(f"Closed formula, Boltzmann holes: equivalent width = {formula_boltz*1e9:.2f} nm")
print(f"Input: disorder width = {sigma:.2f} eV, sites = {sites*1e-6:.0e} cm^-3")
print(f"Full Poisson, 300 K, Gaussian hole levels, all acceptors ionized: equivalent width = {width_gauss*1e9:.2f} nm")
print(f"First integral, Gaussian hole levels, all acceptors ionized: equivalent width = {W*np.sqrt(mean_h)*1e9:.2f} nm")
print(f"Input: bulk ionized fraction a = {a:.2f}")
print(f"Full Poisson, partial ionization, one acceptor level: equivalent width = {width_partial*1e9:.2f} nm")
print(f"Closed formula, partial ionization, one acceptor level: equivalent width = {W*np.sqrt(ratio2)*1e9:.2f} nm")
print(f"Ionized fraction at the contact = {ionized_contact:.6f}")
print(f"Width if bulk ionized density a N were used = {naive_partial*1e9:.1f} nm")
print(f"Dopant length scale N^(-1/3) = {spacing*1e9:.1f} nm")
print(f"Mean number of dopants in a cube of edge W = {count:.2f}")
print(f"Relative spread of that number = {spread*100:.0f} %")
print(f"Relative spread, random placement = {sampled_spread*100:.0f} %")
print(f"Rough range of local widths = {narrow*1e9:.0f} to {wide*1e9:.0f} nm")
print(f"Image-force lowering, constant field = {lowering*1e3:.1f} meV")
print(f"Image-force lowering, parabolic band = {lowering_profile*1e3:.1f} meV")
print(f"Distance of barrier top from contact = {top.x:.2f} nm")
print(f"WKB tunnelling exponent, free-electron mass = {wkb:.0f}")
print(f"Thermal exponent eV/kT, without image force = {V/vt:.1f}")
print(f"Input: rough breakdown field = {breakdown*1e-8:.0f} MV/cm")
print(f"Contact field over breakdown field = {field/breakdown:.2f}")
print(f"Energy gained over a {hop*1e9:.0f} nm hop in the contact field, without image force = {field*hop*1e3:.1f} meV")
print("ALL CHECKS PASSED")
```

Output:

```
Input: charged dopant density = 1.0e+17 cm^-3 = 1.0e+23 m^-3
Input: relative permittivity = 3.5, potential drop = 0.50 V
Input: temperature = 300 K, kT/e = 25.85 mV
Vacuum permittivity = 8.8542e-12 F/m
Elementary charge = 1.6022e-19 C
Permittivity eps = 3.0990e-11 F/m
Numerator 2 eps V = 3.0990e-11 C/m
Charge density e N = 1.6022e+04 C/m^3
W squared = 1.9342e-15 m^2
Depletion width W = 4.3980e-08 m = 43.98 nm
Contact field 2V/W = 2.274e+07 V/m = 0.227 MV/cm
Potential drop summed from charge sheets = 0.500000 V
Width for 4 times the doping = 21.99 nm
Width for twice the drop = 62.20 nm
Full Poisson, 30 K: equivalent width = 43.87 nm
Full Poisson, 30 K: potential at W/2 = 0.1263 V
V/4 = 0.1250 V
Full Poisson, 300 K, Boltzmann holes: equivalent width = 42.83 nm
Closed formula, Boltzmann holes: equivalent width = 42.83 nm
Input: disorder width = 0.10 eV, sites = 1e+21 cm^-3
Full Poisson, 300 K, Gaussian hole levels, all acceptors ionized: equivalent width = 42.67 nm
First integral, Gaussian hole levels, all acceptors ionized: equivalent width = 42.67 nm
Input: bulk ionized fraction a = 0.10
Full Poisson, partial ionization, one acceptor level: equivalent width = 41.16 nm
Closed formula, partial ionization, one acceptor level: equivalent width = 41.16 nm
Ionized fraction at the contact = 1.000000
Width if bulk ionized density a N were used = 139.1 nm
Dopant length scale N^(-1/3) = 21.5 nm
Mean number of dopants in a cube of edge W = 8.51
Relative spread of that number = 34 %
Relative spread, random placement = 34 %
Rough range of local widths = 38 to 54 nm
Image-force lowering, constant field = 96.7 meV
Image-force lowering, parabolic band = 95.5 meV
Distance of barrier top from contact = 2.18 nm
WKB tunnelling exponent, free-electron mass = 159
Thermal exponent eV/kT, without image force = 19.3
Input: rough breakdown field = 1 MV/cm
Contact field over breakdown field = 0.23
Energy gained over a 1 nm hop in the contact field, without image force = 22.7 meV
ALL CHECKS PASSED
```
